# Why 3F lies below 3P: angular pair distributions and Coulomb repulsion: test program

```python
# Result under test: in d2 the term 3F lies below 3P, and in p2 1D lies below 1S,
# for any common radial function, because the lower term has less weight at large
# |w|, w = cos(theta12). In d2, 1D lies below 1G for the same reason,
# although 1G has the larger L.
# D(w): probability density of w; V(w): radial average of 1/r12 at fixed w;
# F^k: Slater integrals; l: orbital momentum; L, M: total orbital momentum.
# Hartree atomic units. The orbitals are r^l exp(-zeta r) or r^l exp(-alpha r^2).
import numpy as np
import sympy as sp
from math import factorial
from scipy.special import gamma, lpmv
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto

w, x = sp.symbols('w x', real=True)
R = sp.Rational
density = {
    (1, 0): R(3, 2)*w**2,
    (1, 1): R(3, 4)*(1 - w**2),
    (1, 2): (9 + 3*w**2)/20,
    (2, 0): R(5, 2)*sp.legendre(2, w)**2,
    (2, 1): R(15, 4)*w**2*(1 - w**2),
    (2, 2): 5*(4 - 9*w**2 + 9*w**4)/28,
    (2, 3): R(15, 112)*(1 - w**2)*(5 + 3*w**2),
    (2, 4): 5*(3 + w**2)**2/112,
}
density_fn = {key: sp.lambdify(w, expr, 'numpy') for key, expr in density.items()}
names = {(2, 3): 'd2 3F', (2, 1): 'd2 3P', (1, 2): 'p2 1D',
         (1, 0): 'p2 1S', (2, 4): 'd2 1G', (2, 2): 'd2 1D'}


def sph(l, m, z, phi):
    """Spherical harmonic with the Condon-Shortley phase."""
    k = abs(m)
    norm = np.sqrt((2*l + 1)/(4*np.pi)*factorial(l - k)/factorial(l + k))
    y = norm*lpmv(k, l, z)*np.exp(1j*k*phi)
    return y if m >= 0 else (-1)**k*np.conj(y)


def coupled_states(l):
    """Coefficients c[m1, m2] from diagonalizing L^2 plus a small multiple of Lz."""
    m = np.arange(l, -l - 1, -1)
    n = len(m)
    raising = np.diag(np.sqrt(l*(l + 1) - m[1:]*(m[1:] + 1)), 1)
    one = np.eye(n)
    Lz = np.kron(np.diag(m), one) + np.kron(one, np.diag(m))
    Lp = np.kron(raising, one) + np.kron(one, raising)
    L2 = Lz @ Lz + (Lp @ Lp.T + Lp.T @ Lp)/2
    values, vectors = np.linalg.eigh(L2 + 0.01*Lz)
    states = {}
    for L in range(2*l + 1):
        for M in range(-L, L + 1):
            target = L*(L + 1) + 0.01*M
            i = np.argmin(abs(values - target))
            assert abs(values[i] - target) < 1e-10
            states[L, M] = vectors[:, i].reshape(n, n)
    return m, states


def angular_density(c, m, l, cosine):
    """D(w) from the full two-electron angular function by quadrature."""
    z1, weight = np.polynomial.legendre.leggauss(12)
    z1 = z1[:, None]
    s1 = np.sqrt(1 - z1**2)
    turn = 2*np.pi*np.arange(16)[None, :]/16
    sine = np.sqrt(1 - cosine**2)
    x2 = cosine*s1 + sine*np.cos(turn)*z1
    y2 = sine*np.sin(turn) + 0*z1
    z2 = np.clip(cosine*z1 - sine*np.cos(turn)*s1, -1, 1)
    phi2 = np.arctan2(y2, x2)
    first = [sph(l, int(k), z1, 0.0) for k in m]
    second = [sph(l, int(k), z2, phi2) for k in m]
    psi = sum(c[i, j]*first[i]*second[j]
              for i in range(len(m)) for j in range(len(m)))
    return 2*np.pi*np.sum(weight[:, None]*abs(psi)**2)*2*np.pi/16


# Angular distributions: full wavefunction, axis formula and polynomial agree.
axis_weights = {}
for l in (1, 2):
    m, states = coupled_states(l)
    for L in range(2*l + 1):
        for M in range(-L, L + 1):
            c = states[L, M]
            assert np.allclose(c.T, (-1)**L*c, atol=1e-10)
            for cosine in (-0.83, -0.2, 0.37, 0.91):
                full = angular_density(c, m, l, cosine)
                assert abs(full - density_fn[l, L](cosine)) < 1e-10
        top = min(l, L)
        c2 = {M: states[L, M][l, l - M]**2 for M in range(-top, top + 1)}
        axis_weights[l, L] = c2
        for cosine in (-0.83, 0.37, 0.91):
            axis = 2*np.pi*(2*l + 1)/(2*L + 1)*sum(
                c2[M]*abs(sph(l, M, cosine, 0.0))**2 for M in c2)
            full = angular_density(states[L, L], m, l, cosine)
            assert abs(axis - full) < 1e-10


def radial_weights(l, exponent, kind):
    """Hyperangle grid on r2 < r1, with the hyperradius integrated analytically."""
    t, g = np.polynomial.legendre.leggauss(80)
    chi = np.pi/8*(t + 1)
    g = g*np.pi/8
    c, s = np.cos(chi), np.sin(chi)
    p = 4*l + 5
    if kind == 'slater':
        norm2 = (2*exponent)**(2*l + 3)/gamma(2*l + 3)
        rho = gamma(p)/(2*exponent*(c + s))**p
    else:
        norm2 = 2*(2*exponent)**(l + 1.5)/gamma(l + 1.5)
        rho = gamma(p/2)/(2*(2*exponent)**(p/2))
    return chi, 2*g*norm2**2*(c*s)**(2*l + 2)*rho


def repulsion(key, grid):
    """Integral of D(w) V(w), using q = r12/rho as the angular variable."""
    chi, weight = grid
    t, g = np.polynomial.legendre.leggauss(14)
    low, high = np.cos(chi) - np.sin(chi), np.cos(chi) + np.sin(chi)
    half = (high - low)/2
    q = (high + low)[:, None]/2 + half[:, None]*t
    s = np.sin(2*chi)[:, None]
    inner = np.sum(g*half[:, None]*density_fn[key]((1 - q**2)/s)*2/s, axis=1)
    return np.sum(weight*inner)


def slater_integral(k, grid):
    chi, weight = grid
    return np.sum(weight*np.tan(chi)**k/np.cos(chi))


def potential(cosine, grid):
    chi, weight = grid
    return np.sum(weight/np.sqrt(1 - np.sin(2*chi)*cosine))


# Independent energies: Coulomb matrix of one Gaussian p or d shell, diagonalized.
for l in (1, 2):
    mol = gto.M(atom='H 0 0 0', basis={'H': [[l, [1.0, 1.0]]]},
                charge=-1, spin=0, verbose=0)
    n = 2*l + 1
    eri = mol.intor('int2e_sph').reshape(n, n, n, n)
    matrix = eri.transpose(0, 2, 1, 3).reshape(n*n, n*n)
    levels = np.linalg.eigvalsh(matrix)
    grid = radial_weights(l, 1.0, 'gauss')
    predicted = np.sort(np.concatenate(
        [np.full(2*L + 1, repulsion((l, L), grid)) for L in range(2*l + 1)]))
    assert np.allclose(levels, predicted, atol=1e-8)

# Cumulative distributions of |w|: the lower term is first in each pair.
pairs = [((2, 3), (2, 1), R(75, 56)*x*(1 - x**2)**2),
         ((1, 2), (1, 0), R(9, 10)*x*(1 - x**2)),
         ((2, 2), (2, 4), R(5, 8)*x*(1 - x**2)**2)]
for low, high, claimed in pairs:
    difference = sp.integrate(sp.expand(2*(density[low] - density[high])), (w, 0, x))
    assert sp.expand(difference - claimed) == 0

# Worked example with fixed exponents.
zeta_d, zeta_p, charge = 4.0, 2.0, 12.0
grids = {2: radial_weights(2, zeta_d, 'slater'),
         1: radial_weights(1, zeta_p, 'slater')}
F = {(l, k): slater_integral(k, grids[l]) for l in (1, 2) for k in range(0, 2*l + 1, 2)}
energy = {key: repulsion(key, grids[key[0]]) for key in density}
moments = {key: {k: sp.integrate(sp.expand(density[key]*sp.legendre(k, w)), (w, -1, 1))
                 for k in range(0, 2*key[0] + 1, 2)} for key in density}
for key in density:
    series = sum(float(moments[key][k])*F[key[0], k] for k in moments[key])
    assert moments[key][0] == 1 and abs(series - energy[key]) < 1e-9
gap_d = energy[2, 1] - energy[2, 3]
gap_p = energy[1, 0] - energy[1, 2]
gap_singlet = energy[2, 4] - energy[2, 2]
assert min(gap_d, gap_p, gap_singlet) > 0
assert abs(gap_d - 15/49*(F[2, 2] - 5*F[2, 4]/9)) < 1e-9
assert abs(gap_p - 9/25*F[1, 2]) < 1e-9
assert abs(gap_singlet - (F[2, 2] - 5*F[2, 4]/9)/7) < 1e-9

# The even part of V rises with |w|, and the integrated-by-parts gap agrees.
samples = np.linspace(0, 0.95, 20)
even = [(potential(a, grids[2]) + potential(-a, grids[2]))/2 for a in samples]
assert np.all(np.diff(even) > 0)
t, g = np.polynomial.legendre.leggauss(240)
u, g = (t + 1)/2, g/2
chi, weight = grids[2]
s = np.sin(2*chi)[:, None]
slope = s/4*((1 - s*u)**-1.5 - (1 + s*u)**-1.5)
by_parts = np.sum(weight[:, None]*g*75/56*u*(1 - u**2)**2*slope)
# The tolerance allows for the square-root endpoint behaviour at r1 = r2, w = 1.
assert abs(by_parts - gap_d) < 1e-5

# Relaxation of the d exponent, separately for each triplet.
norm = quad(lambda r: r**6*np.exp(-2*r), 0, np.inf)[0]
kinetic = quad(lambda r: 0.5*((3*r**2 - r**3)**2 + 6*r**4)*np.exp(-2*r),
               0, np.inf)[0]/norm
inverse_r = quad(lambda r: r**5*np.exp(-2*r), 0, np.inf)[0]/norm
assert abs(kinetic - 0.5) < 1e-8 and abs(inverse_r - 1/3) < 1e-8
unit_grid = radial_weights(2, 1.0, 'slater')
relaxed = {}
for L in (3, 1):
    unit = repulsion((2, L), unit_grid)
    assert abs(unit*zeta_d - energy[2, L]) < 1e-9

    def total(z, unit=unit):
        return 2*(kinetic*z**2 - charge*inverse_r*z) + unit*z

    best = minimize_scalar(total, bounds=(1, 8), method='bounded',
                           options={'xatol': 1e-9})
    assert abs(best.x - (charge/3 - unit/2)) < 1e-5
    assert abs(best.fun + best.x**2) < 1e-4
    relaxed[L] = (best.x, best.fun, unit*best.x, total)
F_at_P = relaxed[3][3](relaxed[1][0])
assert relaxed[3][1] <= F_at_P < relaxed[1][1]

ev = physical_constants['Hartree energy in eV'][0]
print('Squared coupling coefficients C(l0,lM|LM)^2 for M = 0, 1, 2 (no unit)')
for key, name in names.items():
    c2 = axis_weights[key]
    print(f'  {name}: ' + ', '.join(f'{c2[M]:.6f}' for M in sorted(c2) if M >= 0))
print('Legendre moments <P_k> (no unit)')
for key, name in names.items():
    print(f'  {name}: ' + ', '.join(f'k={k}: {moments[key][k]}'
                                  for k in moments[key] if k))
print('D at 0, 30, 90 deg; probability of angle < 30 deg and of 60-120 deg')
for key, name in names.items():
    d = density_fn[key]
    near = quad(d, np.cos(np.pi/6), 1)[0]
    side = quad(d, -0.5, 0.5)[0]
    print(f'  {name}: D = {d(1.0):.4f}, {d(np.cos(np.pi/6)):.4f}, {d(0.0):.4f};'
          f' P = {near:.5f}, {side:.5f}')
ratio = sp.limit(sp.cancel(density[2, 1]/density[2, 3]), w, 1)
assert ratio == R(7, 2)
print(f'Ratio D(3P)/D(3F) as the angle goes to 0: {ratio}')
print(f'Exponents: d {zeta_d:.1f}, p {zeta_p:.1f} bohr^-1; charge {charge:.0f} e')
for degrees in (30, 90, 150):
    value = potential(np.cos(np.radians(degrees)), grids[2])
    print(f'V for d2 at {degrees} deg: {value:.6f} hartree')
pair_mean = (potential(np.cos(np.pi/6), grids[2])
             + potential(-np.cos(np.pi/6), grids[2]))/2
print(f'Mean of V at 30 and 150 deg: {pair_mean:.6f} hartree')
for (l, k), value in F.items():
    print(f'F^{k} for {"pd"[l - 1]}2: {value:.6f} hartree')
for key, name in names.items():
    print(f'Repulsion {name}: {energy[key]:.6f} hartree')
print(f'Gap d2 3P - 3F: {gap_d:.6f} hartree = {gap_d*ev:.4f} eV')
print(f'Gap p2 1S - 1D: {gap_p:.6f} hartree = {gap_p*ev:.4f} eV')
print(f'Gap d2 1G - 1D: {gap_singlet:.6f} hartree = {gap_singlet*ev:.4f} eV')
for L, name in ((3, '3F'), (1, '3P')):
    z, e, rep, _ = relaxed[L]
    print(f'Relaxed {name}: zeta {z:.6f} bohr^-1, total {e:.6f} hartree,'
          f' repulsion {rep:.6f} hartree')
print(f'3F total energy at the 3P exponent: {F_at_P:.6f} hartree')
relaxed_gap = relaxed[1][1] - relaxed[3][1]
print(f'Relaxed gap 3P - 3F: {relaxed_gap:.6f} hartree = {relaxed_gap*ev:.4f} eV')
print('checks complete')
```

Running it gives:

```
Squared coupling coefficients C(l0,lM|LM)^2 for M = 0, 1, 2 (no unit)
  d2 3F: 0.000000, 0.200000, 0.500000
  d2 3P: 0.000000, 0.300000
  p2 1D: 0.666667, 0.500000
  p2 1S: 0.333333
  d2 1G: 0.514286, 0.428571, 0.214286
  d2 1D: 0.285714, 0.071429, 0.285714
Legendre moments <P_k> (no unit)
  d2 3F: k=2: -8/49, k=4: -1/49
  d2 3P: k=2: 1/7, k=4: -4/21
  p2 1D: k=2: 1/25
  p2 1S: k=2: 2/5
  d2 1G: k=2: 4/49, k=4: 1/441
  d2 1D: k=2: -3/49, k=4: 4/49
D at 0, 30, 90 deg; probability of angle < 30 deg and of 60-120 deg
  d2 3F: D = 0.0000, 0.2427, 0.6696; P = 0.01721, 0.64230
  d2 3P: D = 0.0000, 0.7031, 0.0000; P = 0.05346, 0.26562
  p2 1D: D = 0.6000, 0.5625, 0.4500; P = 0.07781, 0.46250
  p2 1S: D = 1.5000, 1.1250, 0.0000; P = 0.17524, 0.12500
  d2 1G: D = 0.7143, 0.6278, 0.4018; P = 0.08970, 0.42467
  d2 1D: D = 0.7143, 0.4129, 0.7143; P = 0.07279, 0.60045
Ratio D(3P)/D(3F) as the angle goes to 0: 7/2
Exponents: d 4.0, p 2.0 bohr^-1; charge 12 e
V for d2 at 30 deg: 1.884197 hartree
V for d2 at 90 deg: 0.844457 hartree
V for d2 at 150 deg: 0.635583 hartree
Mean of V at 30 and 150 deg: 1.259890 hartree
F^0 for p2: 0.726562 hartree
F^2 for p2: 0.351562 hartree
F^0 for d2: 1.032552 hartree
F^2 for d2: 0.545052 hartree
F^4 for d2: 0.355469 hartree
Repulsion d2 3F: 0.936310 hartree
Repulsion d2 3P: 1.042708 hartree
Repulsion p2 1D: 0.740625 hartree
Repulsion p2 1S: 0.867187 hartree
Repulsion d2 1G: 1.077852 hartree
Repulsion d2 1D: 1.028199 hartree
Gap d2 3P - 3F: 0.106399 hartree = 2.8953 eV
Gap p2 1S - 1D: 0.126562 hartree = 3.4439 eV
Gap d2 1G - 1D: 0.049653 hartree = 1.3511 eV
Relaxed 3F: zeta 3.882961 bohr^-1, total -15.077389 hartree, repulsion 0.908913 hartree
Relaxed 3P: zeta 3.869661 bohr^-1, total -14.974280 hartree, repulsion 1.008732 hartree
3F total energy at the 3P exponent: -15.077212 hartree
Relaxed gap 3P - 3F: 0.103109 hartree = 2.8057 eV
checks complete
```
